# How Long Does a Silicon Channel Take to Drain in Charge Pumping?: a numerical check

```python
# Result under test: carriers in a channel of length L with absorbing contacts
# at both ends decay with slowest time constant tau = L^2/(pi^2 D).
# D: diffusivity; n: sheet density of free electrons; S: fraction remaining.
# n_s = C*kT/q^2: density at which self-field drift equals diffusion, where
# C is the oxide plus depletion capacitance per area.
# Working units: micrometre, nanosecond, volt; sheet densities in cm^-2.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.special import lambertw

q, kB, hbar, m_e = const.e, const.k, const.hbar, const.m_e
eps0_cm = const.epsilon_0 * 1e-2       # F/cm

# Chosen parameters, rough typical values for a long-channel Si transistor
L = 10.0                               # um
D_cm = 10.0                            # cm^2/s
D = D_cm * 1e8 / 1e9                   # um^2/ns
T = 300.0                              # K
VT = kB * T / q                        # thermal voltage, V
tox_nm = 10.0
doping = 1e17                          # cm^-3
ni = 1e10                              # cm^-3
n0 = 1e12                              # cm^-2
Dit = 1e10                             # cm^-2 eV^-1
trap_window = 0.6                      # eV
amplitude = 4.0                        # V
goal_ratio = 0.01

tau = L**2 / (np.pi**2 * D)
tau_one = 4 * tau
mean_exit = L**2 / (12 * D)


def channel_modes(resist_left, resist_right, cells=400):
    """Finite-volume diffusion operator; resist = 1/(surface exit speed).
    Returns decay rates and the weights of a uniform initial density."""
    h = L / cells
    diag = np.full(cells, 2 * D / h**2)
    diag[0] = D / h**2 + 1 / (h / (2 * D) + resist_left) / h
    diag[-1] = D / h**2 + 1 / (h / (2 * D) + resist_right) / h
    off = np.full(cells - 1, -D / h**2)
    rates, vectors = eigh_tridiagonal(diag, off)
    return rates, vectors.sum(axis=0)**2 / cells


rates, weights = channel_modes(0.0, 0.0)


def S_grid(t):
    return float(np.sum(weights * np.exp(-rates * t)))


def S_series(t):
    m = np.arange(1, 2001, 2)
    return float(np.sum(8 / (np.pi * m)**2 * np.exp(-m**2 * t / tau)))


# Slowest decay, one reflecting end, mean exit time and remaining fraction
assert abs(1 / rates[0] / tau - 1) < 1e-4
rates_one, _ = channel_modes(0.0, np.inf)
assert abs(1 / rates_one[0] / tau_one - 1) < 1e-4
assert abs(np.sum(weights / rates) / mean_exit - 1) < 1e-4
for t in (1.0, 5.0, tau, 30.0):
    assert abs(S_grid(t) / S_series(t) - 1) < 1e-3
t_early = 0.1
lost_early = 4 * np.sqrt(D * t_early / np.pi) / L
assert abs((1 - S_grid(t_early)) / lost_early - 1) < 0.01

# Time needed to bring the residual to the chosen part of the trap signal
n_trap = Dit * trap_window
n_goal = goal_ratio * n_trap
t_need = tau * np.log(8 * n0 / (np.pi**2 * n_goal))
assert abs(S_grid(t_need) * n0 / n_goal - 1) < 1e-3

# Electrostatics of the gate stack
C_ox = 3.9 * eps0_cm / (tox_nm * 1e-7)                 # F/cm^2
phi_F = VT * np.log(doping / ni)
W_cm = np.sqrt(4 * 11.7 * eps0_cm * phi_F / (q * doping))
C_d = 11.7 * eps0_cm / W_cm
C_tot = C_ox + C_d
n_s = C_tot * VT / q                                 # cm^-2
V_window = 2 * phi_F + q * doping * W_cm / C_ox        # threshold - flatband
V_high = q / C_ox * (n0 + n_s * np.log(n0 / n_s))      # above threshold


def drain(contact_density, t_end, t_eval=None, cells=200):
    """Drift plus diffusion with the channel's own field; mean density."""
    h = L / cells
    dx = np.full(cells + 1, h)
    dx[0] = dx[-1] = h / 2
    mobility = D / VT                                  # um^2/(V ns)

    def rhs(t, n):
        nc = contact_density(t)
        padded = np.concatenate(([nc], n, [nc]))
        potential = -q * padded / C_tot
        face = 0.5 * (padded[1:] + padded[:-1])
        flux = (-D * np.diff(padded)
                + mobility * face * np.diff(potential)) / dx
        return -np.diff(flux) / h

    sol = solve_ivp(rhs, (0, t_end), np.full(cells, n0), method="LSODA",
                    t_eval=t_eval, rtol=1e-6, atol=1e2, lband=1, uband=1,
                    max_step=t_end / 100)
    assert sol.success
    return sol.t, sol.y.mean(axis=0)


# Abrupt gate step: self-field speeds the early drain, not the late decay
times = np.linspace(0, 140, 561)
_, n_self = drain(lambda t: 0.0, times[-1], times)
for t in (1.0, 10.0, 50.0, 100.0):
    assert np.interp(t, times, n_self) < n0 * S_grid(t)
i1, i2 = np.searchsorted(times, [100.0, 120.0])
tau_late = (times[i2] - times[i1]) / np.log(n_self[i1] / n_self[i2])
assert abs(tau_late / tau - 1) < 3e-3
t_need_self = float(np.interp(-np.log(n_goal), -np.log(n_self), times))
assert t_need_self < t_need


# Finite gate edge, followed from the high level down to flatband
def edge_residual(fall_time):
    slope = amplitude / fall_time

    def contact(t):
        y = C_ox * (V_high - slope * t) / (q * n_s)
        return n_s * float(lambertw(np.exp(y)).real)

    _, n = drain(contact, (V_high + V_window) / slope)
    return float(n[-1])


fall_slow = t_need * amplitude / V_window
fall_fast = 20.0
res_slow, res_fast = edge_residual(fall_slow), edge_residual(fall_fast)
assert res_slow < n_goal
assert res_fast > n_trap

# Neglected effects
mass = 0.19 * m_e
v_exit = np.sqrt(kB * T / (2 * np.pi * mass)) * 1e-3   # um/ns
tau_exit = (L + 2 * D / v_exit)**2 / (np.pi**2 * D)
rates_exit, _ = channel_modes(1 / v_exit, 1 / v_exit)
assert abs(1 / rates_exit[0] / tau_exit - 1) < 1e-4
W_um = W_cm * 1e4
tau_short = (L - 2 * W_um)**2 / (np.pi**2 * D)
lifetime = 1000.0                                      # ns, rough
tau_recomb = 1 / (1 / tau + 1 / lifetime)
T_hot = 400.0
tau_hot = tau * np.sqrt(T_hot / T)      # mobility taken as T^-1.5, rough
N2D = 2 * mass * kB * T / (np.pi * hbar**2) * 1e-4     # cm^-2, two valleys
degeneracy = (n0 / N2D) / (1 - np.exp(-n0 / N2D))
v_sat_cm = 1e7                                         # cm/s, rough
t_sat = (L / 2) / (v_sat_cm * 1e4 / 1e9)
V_acc = amplitude - V_high - V_window                  # beyond flatband
field_acc = V_acc / (tox_nm * 1e-7) / 1e6              # MV/cm
field_inv = (q * n0 + q * doping * W_cm) / (3.9 * eps0_cm) / 1e6
barrier, m_ox = 3.1, 0.42 * m_e                        # eV, rough
assert 0 < V_acc < barrier
wkb = (4 / 3 * np.sqrt(2 * m_ox * q) / hbar * tox_nm * 1e-9
       * (barrier**1.5 - (barrier - V_acc)**1.5) / V_acc)

# Trap emission and recapture, with free carriers kept in the slowest mode
sigma, v_th, Nc, depth = 1e-15, 1e7, 2.8e19, 3e-7      # cm units, rough
levels = 60
dE = trap_window / levels
energy = (np.arange(levels) + 0.5) * dE
capture = sigma * v_th / depth * 1e-9                  # cm^2/ns
emission = sigma * v_th * Nc * 1e-9 * np.exp(-energy / VT)


def trap_rhs(t, y):
    n, filled = y[0], y[1:]
    change = capture * n * (1 - filled) - emission * filled
    return np.concatenate(([-n / tau - Dit * dE * change.sum()], change))


start = np.concatenate(([8 / np.pi**2 * n0], np.ones(levels)))
trap_run = solve_ivp(trap_rhs, (0, t_need), start, method="LSODA",
                     rtol=1e-7, atol=np.r_[1e3, np.full(levels, 1e-10)])
assert trap_run.success
n_free_traps = float(trap_run.y[0, -1])
assert n_free_traps > n_goal

print(f"Channel length: {L:.1f} um")
print(f"Diffusivity: {D_cm:.1f} cm2/s = {D:.3f} um2/ns")
print(f"Temperature: {T:.0f} K; thermal voltage: {VT*1e3:.2f} mV")
print(f"Mobility from Einstein relation: {D_cm/VT:.0f} cm2/Vs")
print(f"Slowest decay time, formula: {tau:.3f} ns")
print(f"Slowest decay time, diagonalization: {1/rates[0]:.3f} ns")
print(f"Second excited uniform-start mode (m=3): {tau/9:.3f} ns")
print(f"Slowest time with one end perfectly reflecting: {tau_one:.2f} ns")
print(f"Mean exit time: {mean_exit:.3f} ns")
print(f"Fraction left after one decay time: {S_series(tau):.4f}")
print(f"Same, slowest mode only: {8/np.pi**2*np.exp(-1):.4f}")
print(f"Fraction lost at {t_early:.1f} ns, grid: {1-S_grid(t_early):.4f}")
print(f"Same, early-time formula: {lost_early:.4f}")
print(f"Oxide thickness: {tox_nm:.1f} nm; doping: {doping:.1e} cm-3")
print(f"Intrinsic density used: {ni:.1e} cm-3")
print(f"Initial electron density: {n0:.2e} cm-2")
print(f"Trap density: {Dit:.1e} cm-2 eV-1; window: {trap_window:.1f} eV")
print(f"Nominal trap signal, no emission loss: {n_trap:.2e} cm-2")
print(f"Residual goal ({100*goal_ratio:.0f} percent): {n_goal:.2e} cm-2")
print(f"Drain time needed, diffusion only: {t_need:.1f} ns")
print(f"Same in decay times: {t_need/tau:.2f}")
print(f"Oxide capacitance: {C_ox*1e6:.4f} uF/cm2")
print(f"Depletion capacitance: {C_d*1e6:.4f} uF/cm2")
print(f"Depletion width: {W_um:.4f} um; phi_F: {phi_F:.4f} V")
print(f"Self-field density n_s: {n_s:.3e} cm-2; n0/n_s: {n0/n_s:.2f}")
print(f"Late decay time with self-field: {tau_late:.3f} ns")
print(f"Drain time needed with self-field: {t_need_self:.1f} ns")
print(f"Threshold minus flatband: {V_window:.3f} V")
print(f"High gate level above threshold: {V_high:.3f} V")
print(f"Gate amplitude: {amplitude:.1f} V")
print(f"Fall time from the diffusion rule: {fall_slow:.0f} ns")
print(f"Trap-free sheet-model residual at flatband, that edge: {res_slow:.2e} cm-2")
print(f"Trap-free sheet-model residual at flatband, {fall_fast:.0f} ns edge: {res_fast:.2e} cm-2")
print(f"Fast-edge residual / nominal trap signal: {res_fast/n_trap:.2f}")
print(f"Contact exit speed: {v_exit*1e5:.2e} cm/s")
print(f"Decay time with finite exit speed: {tau_exit:.3f} ns")
print(f"Decay time, length less two depletion widths: {tau_short:.3f} ns")
print(f"Decay time with {lifetime:.0f} ns lifetime: {tau_recomb:.3f} ns")
print(f"Decay time at {T_hot:.0f} K: {tau_hot:.2f} ns")
print(f"Degeneracy factor on D/mobility at n0, upper bound: {degeneracy:.3f}")
print(f"Half-channel transit at {v_sat_cm:.0e} cm/s: {t_sat:.3f} ns")
print(f"Oxide field in inversion: {field_inv:.2f} MV/cm")
print(f"Oxide field in accumulation, band bending neglected: {field_acc:.2f} MV/cm")
print(f"Tunnelling exponent at that field: {wkb:.1f}")
print(f"Oxide barrier: {barrier:.1f} eV; oxide mass: {m_ox/m_e:.2f} m_e")
print(f"Trap cross-section: {sigma:.0e} cm2; speed: {v_th:.0e} cm/s")
print(f"Band density: {Nc:.1e} cm-3; layer depth: {depth*1e7:.1f} nm")
print(f"Free density at drain time with traps: {n_free_traps:.2e} cm-2")
print(f"Same / nominal trap signal: {100*n_free_traps/n_trap:.2f} percent")
print("all assertions hold")
```

Printed output:

```
Channel length: 10.0 um
Diffusivity: 10.0 cm2/s = 1.000 um2/ns
Temperature: 300 K; thermal voltage: 25.85 mV
Mobility from Einstein relation: 387 cm2/Vs
Slowest decay time, formula: 10.132 ns
Slowest decay time, diagonalization: 10.132 ns
Second excited uniform-start mode (m=3): 1.126 ns
Slowest time with one end perfectly reflecting: 40.53 ns
Mean exit time: 8.333 ns
Fraction left after one decay time: 0.2982
Same, slowest mode only: 0.2982
Fraction lost at 0.1 ns, grid: 0.0713
Same, early-time formula: 0.0714
Oxide thickness: 10.0 nm; doping: 1.0e+17 cm-3
Intrinsic density used: 1.0e+10 cm-3
Initial electron density: 1.00e+12 cm-2
Trap density: 1.0e+10 cm-2 eV-1; window: 0.6 eV
Nominal trap signal, no emission loss: 6.00e+09 cm-2
Residual goal (1 percent): 6.00e+07 cm-2
Drain time needed, diffusion only: 96.4 ns
Same in decay times: 9.51
Oxide capacitance: 0.3453 uF/cm2
Depletion capacitance: 0.0998 uF/cm2
Depletion width: 0.1038 um; phi_F: 0.4167 V
Self-field density n_s: 7.182e+10 cm-2; n0/n_s: 13.92
Late decay time with self-field: 10.132 ns
Drain time needed with self-field: 74.9 ns
Threshold minus flatband: 1.315 V
High gate level above threshold: 0.552 V
Gate amplitude: 4.0 V
Fall time from the diffusion rule: 293 ns
Trap-free sheet-model residual at flatband, that edge: 3.99e+06 cm-2
Trap-free sheet-model residual at flatband, 20 ns edge: 7.59e+10 cm-2
Fast-edge residual / nominal trap signal: 12.65
Contact exit speed: 6.17e+06 cm/s
Decay time with finite exit speed: 10.198 ns
Decay time, length less two depletion widths: 9.716 ns
Decay time with 1000 ns lifetime: 10.030 ns
Decay time at 400 K: 11.70 ns
Degeneracy factor on D/mobility at n0, upper bound: 1.127
Half-channel transit at 1e+07 cm/s: 0.050 ns
Oxide field in inversion: 0.95 MV/cm
Oxide field in accumulation, band bending neglected: 2.13 MV/cm
Tunnelling exponent at that field: 93.5
Oxide barrier: 3.1 eV; oxide mass: 0.42 m_e
Trap cross-section: 1e-15 cm2; speed: 1e+07 cm/s
Band density: 2.8e+19 cm-3; layer depth: 3.0 nm
Free density at drain time with traps: 1.61e+08 cm-2
Same / nominal trap signal: 2.68 percent
all assertions hold
```
